Angular-Momentum Compensation of Two Sublattices with Different g Factors

**The question**

A magnetic film has two sublattices whose magnetizations point in opposite directions along one axis. Their magnitudes are M₁ and M₂, and their g factors are g₁ = 2.0 and g₂ = 2.2. Here g is the spectroscopic g factor, the one that sets the rate of precession: in a field B a sublattice precesses at the angular frequency γB, with

γ = gμ_B/ħ.

Vectors are written in upright bold type (𝐌, 𝐒, 𝐁) and their magnitudes in ordinary type. Both g factors are positive. Damping is neglected throughout.

**Part (a).** Find the angular momentum per unit volume that belongs to each sublattice in its equation of motion, and write the net magnetization and the net angular momentum of the film.

**Answer.** A field exerts the torque 𝐌 × 𝐁 per unit volume, and torque is the rate of change of angular momentum:

d𝐒/dt = 𝐌 × 𝐁.

The precession of an electron moment obeys

d𝐌/dt = −γ 𝐌 × 𝐁.

The two equations agree if

𝐒 = −𝐌/γ.

The minus sign comes from the negative charge of the electron: moment and angular momentum are opposite. The magnitude is

S = M/γ = ħM/(gμ_B).

For the same moment, a larger g means less angular momentum.

Let 𝐧 be the unit vector along the magnetization of sublattice 2. Then 𝐌₂ = M₂𝐧 and 𝐌₁ = −M₁𝐧, so that

𝐌₁ + 𝐌₂ = (M₂ − M₁) 𝐧

𝐒₁ + 𝐒₂ = −(M₂/γ₂ − M₁/γ₁) 𝐧 = −(ħ/μ_B)(M₂/g₂ − M₁/g₁) 𝐧.

Since both g factors are positive, antiparallel moments carry antiparallel angular momenta, and cancellation is possible. The two brackets differ by the weights 1/g₁ and 1/g₂, so they need not vanish together.

**Part (b).** Show that the angular momenta cancel only if the two moments differ by 10 percent. State which moment is the larger, and what the percentage refers to.

**Answer.** The factor ħ/μ_B is not zero, so the net angular momentum vanishes if and only if

M₂/g₂ − M₁/g₁ = 0.

Adding M₁/g₁ to both sides and multiplying by g₂/M₁ gives

M₂/M₁ = g₂/g₁ = 2.2/2.0 = 1.10.

The sublattice with the larger g factor must have the larger moment, because it carries less angular momentum per unit of moment. The difference is

M₂ − M₁ = (1.10 − 1) M₁ = 0.10 M₁,

which is 10 percent of the smaller moment. Referred to the larger moment, the same difference is

(M₂ − M₁)/M₂ = 1 − 1/1.10 = 0.091,

or 9.1 percent. The film therefore has no net angular momentum but keeps a net magnetization of 0.10 M₁ along 𝐧.

**Part (c).** What remains if the moments, instead of the angular momenta, are made equal? In which magnets do the two conditions coincide?

**Answer.** With M₁ = M₂ the net magnetization is zero, and

S₂/S₁ = (M₂/g₂)/(M₁/g₁) = g₁/g₂ = 2.0/2.2 = 0.909.

Sublattice 1 has the surplus, and 9.1 percent of its angular momentum is left uncancelled. While its sublattices stay antiparallel, such a film has no net moment, and a uniform field acts on it only through the small moment that the field itself induces, for example by canting the sublattices. Yet the film is not free of angular momentum.

For non-zero moments the two conditions coincide when g₁ = g₂. This is the case in a collinear antiferromagnet or altermagnet whose two sublattices are related by a symmetry that makes their moments and g factors equal in size. The two conditions separate when the g factors differ, as they generally do in a ferrimagnet whose sublattices are different elements. Sites related by a rotation can also differ in g, because g may depend on direction.

**Part (d).** A g factor above 2 signals an orbital contribution to the moment. Consider a p shell with five electrons. One of them is unpaired, so the shell has L = 1 and spin 1/2, like a single particle in a p level. The crystal field ΔL_z² (Δ > 0) puts the state with L_z = 0 lowest, and the spin–orbit coupling is ζ𝐋·𝐬, with L and s in units of ħ and ζ = −0.1Δ. The negative sign is that of a shell more than half full; a single electron in an otherwise empty shell has ζ > 0, which would give g below 2. For a weak field along x, find g to first order in ζ/Δ. Is M/γ the total angular momentum of the shell?

**Answer.** In the lowest orbital state, |0⟩, the mean of L_x is zero. The spin–orbit coupling mixes in the states with L_z = ±1, which lie higher by Δ. Take the state with spin component s_x = 1/2. First-order perturbation theory for the state gives

⟨L_x⟩ = −(2ζ/Δ) ⟨0|L_x²|0⟩ s_x.

The factor 2 comes from the two equal terms in which the admixture stands on the left or on the right of L_x. The terms with L_y s_y and L_z s_z give nothing: ⟨0|L_xL_y|0⟩ + ⟨0|L_yL_x|0⟩ = 0, and L_z|0⟩ = 0. For l = 1 and L_z = 0,

⟨0|L_x²|0⟩ = [l(l + 1) − 0]/2 = 1,

since x and y share L² equally. Hence

⟨L_x⟩ = −(2)(−0.1)(1)(1/2) = 0.10.

The size of the moment is

μ = (⟨L_x⟩ + 2⟨s_x⟩) μ_B = (0.10 + 1.00) μ_B = 1.10 μ_B.

The two states of the doublet have opposite moments, so a field splits them by 2μB. By definition this splitting is gμ_B B, which gives

g = 2μ/μ_B = 2.20.

The angular momentum in the equation of motion is therefore

μ/γ = (gμ_B/2)/(gμ_B/ħ) = ħ/2,

whereas spin and orbit together carry (0.10 + 0.50)ħ = 0.60ħ. The two are not the same. The crystal field does not commute with L_x, so it exerts a torque on the orbital motion, and the lattice takes part in the balance of angular momentum. M/γ is an effective spin, and its cancellation is what part (b) describes.

Diagonalizing the six-state problem numerically, without the expansion in ζ/Δ, gives g = 2.18 and a total of 0.592ħ. The first-order values are thus off by about 1 percent. These values hold for a field at right angles to z; for a field along z there is no first-order shift, and the numerical result is g = 1.99. Two such sites related by a rotation can therefore differ in g. If their crystal-field axes are at right angles and the moments lie along one of these axes, the sites have g = 2.18 and 1.99 and moments of 1.09 and 1.00 μ_B, while M/γ is ħ/2 on each.

The ratio of moment to total electronic angular momentum defines another factor, the magnetomechanical g′. To first order ⟨s_x⟩ = 1/2 and ⟨L_x⟩ = (g − 2)/2, so

g′ = (g/2)/[(g − 2)/2 + 1/2] = g/(g − 1).

For g = 2.2 this is 2.2/1.2 = 1.83, and for g = 2.0 it is 2.0. Cancelling the total electronic angular momentum would require M₂/M₁ = 1.833/2.0 = 0.917, with sublattice 2 now the smaller. The 10 percent result holds for spectroscopic g factors.

**Part (e).** The sublattices are coupled by the exchange fields 𝐁₁ = −λ𝐌₂ and 𝐁₂ = −λ𝐌₁, with λ > 0. Find how they move when slightly tilted from the antiparallel state, with no other field present. What distinguishes the state of part (b) from that of part (c)?

**Answer.** The torques on the two sublattices are

d𝐒₁/dt = 𝐌₁ × 𝐁₁ = −λ 𝐌₁ × 𝐌₂

d𝐒₂/dt = 𝐌₂ × 𝐁₂ = −λ 𝐌₂ × 𝐌₁.

They are equal and opposite, so 𝐒 = 𝐒₁ + 𝐒₂ is constant. The magnetization is not protected in this way. Multiplying the torques by −γ₁ and −γ₂ and adding gives

d(𝐌₁ + 𝐌₂)/dt = λ(γ₁ − γ₂) 𝐌₁ × 𝐌₂,

which is non-zero for tilted sublattices with different g factors.

Now insert 𝐌₁ = −γ₁𝐒₁ and 𝐌₂ = −γ₂𝐒₂. The two minus signs cancel:

d𝐒₁/dt = −λγ₁γ₂ 𝐒₁ × 𝐒₂.

Because 𝐒₁ × 𝐒₁ = 0, the vector 𝐒₂ may be replaced by 𝐒₁ + 𝐒₂ = 𝐒. Exchanging the factors of the cross product then removes the sign:

d𝐒₁/dt = λγ₁γ₂ 𝐒 × 𝐒₁.

The same steps give d𝐒₂/dt = λγ₁γ₂ 𝐒 × 𝐒₂. Both sublattices turn about the fixed vector 𝐒 at the angular frequency λγ₁γ₂|𝐒|. For a small tilt |𝐒| tends to |S₁ − S₂|, so

ω = λγ₁γ₂ |M₁/γ₁ − M₂/γ₂| = λ |γ₂M₁ − γ₁M₂|.

For equal moments M₁ = M₂ = M this is λM(γ₂ − γ₁), which is finite although the net moment is zero. For M₂/M₁ = g₂/g₁ it vanishes. At that point a tilt by a small angle θ leaves |𝐒| ≈ S₁θ, and the pair turns at a rate proportional to the tilt.

A weak applied field 𝐁 shows the same distinction. Suppose that exchange keeps the sublattices antiparallel while 𝐧 turns slowly. Then d𝐒/dt = (M₂ − M₁) 𝐧 × 𝐁, and with the net 𝐒 of part (a)

d𝐧/dt = −γ_eff 𝐧 × 𝐁, with γ_eff = (M₂ − M₁)/(M₂/γ₂ − M₁/γ₁).

This effective ratio is zero for equal moments and diverges at angular-momentum compensation. The divergence marks the end of the approximation: it requires |γ_eff|B to be much smaller than ω, and ω goes to zero at the same point. The result is also of first order in B. Close to equal moments, where γ_eff is small, a term of second order in B can no longer be neglected beside it. Anisotropy, left out here, also changes the frequencies near compensation.

**Part (f).** As a model of a GdFeCo film, let sublattice 1 be Gd and sublattice 2 be FeCo, with

M₁ = M₁₀(1 − T/T_C)^0.7 and M₂ = M₂₀(1 − T/T_C)^0.5.

Take T_C = 450 K and M₂₀ = 800 kA/m. The moments are equal at T_M = 220 K. The exchange field on Gd at angular-momentum compensation is 50 T, and λ does not depend on temperature. Find the temperature T_A of angular-momentum compensation, the magnetizations there, and the exchange frequency at T_M.

**Answer.** Equality of the moments at T_M fixes the Gd amplitude:

M₁₀ = M₂₀(1 − T_M/T_C)^(0.5 − 0.7) = 800 × (230/450)^(−0.2) = 915 kA/m.

Dividing the two power laws and using this amplitude gives

M₂/M₁ = [(T_C − T_M)/(T_C − T)]^0.2.

The ratio rises steadily with temperature, because the Gd magnetization falls faster. It is 1 at T_M and grows without limit towards T_C, so it passes through 1.10 once, above T_M. Setting it to 1.10 and raising both sides to the fifth power gives

(T_C − T_M)/(T_C − T_A) = 1.10⁵ = 1.611

T_A = 450 − 230/1.611 = 307 K.

The two compensation temperatures are 87 K apart. The large gap follows from the small difference of the exponents: the ratio changes slowly with temperature, so a 10 percent change takes a wide interval.

At T_A the power laws give M₁ = 409.7 kA/m and M₂ = 450.7 kA/m. The net magnetization is

450.7 − 409.7 = 41.0 kA/m,

which is 10 percent of M₁. Each sublattice carries the angular momentum density

S = ħM₁/(g₁μ_B) = (1.055×10⁻³⁴ × 4.097×10⁵)/(2.0 × 9.274×10⁻²⁴) = 2.33×10⁻⁶ J s/m³.

The exchange field on Gd is λM₂, so λ = 50/450.7 T per kA/m. At T_M both magnetizations are 571.9 kA/m, and

λM = 50 × 571.9/450.7 = 63.4 T.

With μ_B/(2πħ) = 14.0 GHz/T, the result of part (e) gives

f = (g₂ − g₁) × 14.0 × 63.4 = 0.2 × 14.0 × 63.4 ≈ 178 GHz.

At T_A the small-tilt frequency is zero when exchange acts alone. Anisotropy removes this zero and gives the pair two precession frequencies: with the value used in part (g), they are about 43 and 221 GHz at T_M, and both are about 98 GHz at T_A. These values leave out the demagnetizing field of the film; for an easy axis normal to the film it splits the pair at T_A to about 95 and 98 GHz.

**Part (g).** How far does T_A move if g₂ is larger by 0.02, or if the Gd magnetization is larger by 1 percent at every temperature? A field B = 0.1 T is then applied at T_A at right angles to the easy axis. The anisotropy energy is (K/2)(sin²φ₁ + sin²φ₂), with K = 50 kJ/m³ and φ₁, φ₂ the angles of the magnetizations from the axis. How much angular momentum does the field leave uncancelled? Compare the model with real films.

**Answer.** With all other parameters held fixed, a larger g₂ changes the required ratio from 2.20/2.00 to 2.22/2.00. The difference T_C − T_A = 142.8 K is then multiplied by (2.20/2.22)⁵ = 0.956, and T_A rises by 6.3 K.

If M₁ is 1 percent larger, the ratio of the original power laws must reach 1.10 × 1.01. The difference is multiplied by 1.01⁻⁵ = 0.951, and T_A rises by 6.9 K. In this case T_M moves as well. The required moment ratio at compensation remains 1.10; what changes is the temperature at which the film reaches it.

For the field, let sublattice 2 tilt by a small angle a from +𝐧 towards the field, and sublattice 1 by b from −𝐧 towards the field. The departure from antiparallel alignment is δ = a + b. With J = λM₁M₂ the energy density is, to second order in the angles and up to a constant,

E = Jδ²/2 − B(M₁b + M₂a) + (K/2)(a² + b²).

Setting the derivatives with respect to a and b to zero gives

Jδ − BM₂ + Ka = 0

Jδ − BM₁ + Kb = 0.

Their sum is (2J + K)δ = B(M₁ + M₂). Since 1 T × 1 kA/m = 1 kJ/m³, J = 50 × 409.7 = 20 485 kJ/m³, and

δ = 0.1 × (409.7 + 450.7)/(2 × 20 485 + 50) = 2.10×10⁻³ rad.

Two angular momenta of equal size S₁, misaligned by δ, add to 2S₁ sin(δ/2) ≈ S₁δ. The leftover is 0.21 percent of one sublattice's angular momentum. The difference of the two equilibrium equations gives the common rotation of the pair:

(a − b)/2 = B(M₂ − M₁)/(2K) = 0.1 × 41.0/100 = 0.041 rad.

The field thus mainly turns the pair as a whole, through the net moment that survives at T_A, and opens it much less. The small-angle treatment fails when B(M₂ − M₁) becomes comparable with 2K, as it would for a much weaker anisotropy or a much stronger field.

The parameters are rough model values, and the power laws describe a model rather than a calculated material. Gd has a half-filled 4f shell with almost no orbital moment, which is why its g factor is close to 2; the value 2.2 for FeCo is rough. Both compensation temperatures of a real film depend strongly on its composition. The model assumes one composition throughout, and real films break this assumption: a region with 1 percent more Gd magnetization has its T_A about 7 K higher, so a non-uniform film has a spread of compensation temperatures. A device meant to work at angular-momentum compensation therefore needs its composition, its g factors and its operating temperature to be known together. For the composition modelled here, running it at the temperature where the net magnetization vanishes would place it 87 K below the intended point.
